# Specular reflection from a Gaussian rough surface, derived in two ways: verification in Python

```python
# Result under test: a Gaussian rough surface reflects the fraction
#     p = exp(-4 k^2 eta^2 cos^2(theta))
# of the incident energy flux into the coherent specular beam.
# k = 2 pi / wavelength, eta = rms height, theta = angle from the mean normal,
# corr = correlation length in C(x) = exp(-x^2/corr^2), period = surface period.
# The solid fills z < h(x). "free" means zero normal derivative of the field,
# "clamped" means zero field. All lengths are in nm.
# The reference is a solution of the Helmholtz equation by boundary matching
# with outgoing and evanescent waves, suitable for the small slopes used here.
import numpy as np
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def make_surfaces(count, eta, corr, period, points):
    """Periodic Gaussian random heights with variance eta^2, and their slopes."""
    x = np.arange(points) * period / points
    top = int(8 / corr * period / (2 * np.pi))
    q = 2 * np.pi * np.arange(top + 1) / period
    power = 2 * np.exp(-(q * corr) ** 2 / 4)
    power[0] /= 2
    amp = eta * np.sqrt(power / power.sum())
    a = rng.standard_normal((count, top + 1)) * amp
    b = rng.standard_normal((count, top + 1)) * amp
    c, s = np.cos(np.outer(q, x)), np.sin(np.outer(q, x))
    return x, a @ c + b @ s, (b * q) @ c - (a * q) @ s


def solve_wave(x, h, slope, k, theta, period, kind, cutoff):
    """Specular amplitude, outgoing/incident flux, and Green-formula amplitude."""
    K, kz = k * np.sin(theta), k * np.cos(theta)
    limit = int((cutoff + 1) * k * period / (2 * np.pi)) + 1
    order = np.arange(-limit, limit + 1)
    Kn = K + 2 * np.pi * order / period
    keep = np.abs(Kn) < cutoff * k
    order, Kn = order[keep], Kn[keep]
    qn = np.sqrt((k**2 - Kn**2).astype(complex))
    waves = np.exp(1j * (np.outer(x, Kn) - np.outer(h, qn)))
    incident = np.exp(1j * (K * x + kz * h))
    if kind == "free":
        matrix = -1j * (np.outer(slope, Kn) + qn) * waves
        source = 1j * (kz - K * slope) * incident
    else:
        matrix, source = waves, incident
    adjoint = matrix.conj().T
    R = np.linalg.solve(adjoint @ matrix, -adjoint @ source)
    test_wave = np.exp(1j * (-K * x + kz * h))
    if kind == "free":
        field = incident + waves @ R
        green = np.mean(field * (kz + K * slope) * test_wave) / (2 * kz)
    else:
        normal = (1j * (kz - K * slope) * incident
                  - 1j * (waves @ (qn * R) + slope * (waves @ (Kn * R))))
        green = 1j * np.mean(test_wave * normal) / (2 * kz)
    flux = np.sum(np.abs(R) ** 2 * qn.real) / kz
    return R[order == 0][0], flux, green


def exponent(amplitudes):
    return -2 * np.log(abs(np.mean(amplitudes)))


wavelength, eta, corr, period = 10.0, 0.5, 20.0, 405.0
k = 2 * np.pi / wavelength
a = 4 * k**2 * eta**2
print(f"wavelength = {wavelength:.1f} nm")
print(f"rms height eta = {eta:.2f} nm")
print(f"correlation length = {corr:.1f} nm")
print(f"surface period = {period:.1f} nm")
print(f"wavenumber k = {k:.5f} 1/nm")
print(f"k*eta = {k * eta:.4f}, k*corr = {k * corr:.3f} (no unit)")
print(f"rms slope = {np.sqrt(2) * eta / corr:.4f} (no unit)")

# Full wave solutions against the formula.
count = 300
x, heights, slopes = make_surfaces(count, eta, corr, period, 300)
print(f"number of random surfaces = {count}")
worst_flux = worst_green = 0.0
for degrees in (0, 45):
    theta = np.radians(degrees)
    predicted = a * np.cos(theta) ** 2
    phase_average = np.mean(np.exp(2j * k * np.cos(theta) * heights), axis=1)
    tangent = exponent(phase_average)
    print(f"theta = {degrees} deg: exponent from formula = {predicted:.4f}")
    print(f"  exponent, tangent plane, same surfaces = {tangent:.4f}")
    for kind in ("free", "clamped"):
        out = np.array([solve_wave(x, h, s, k, theta, period, kind, 1.5)
                        for h, s in zip(heights, slopes)])
        worst_flux = max(worst_flux, np.max(np.abs(out[:, 1] - 1)))
        worst_green = max(worst_green, np.max(np.abs(out[:, 2] - out[:, 0])))
        wave = exponent(out[:, 0])
        print(f"  exponent, full wave, {kind} = {wave:.4f}")
        print(f"  specularity, full wave, {kind} = {np.exp(-wave):.4f}")
        # Finite-k*corr corrections are a few percent at 45 degrees.
        assert abs(wave / tangent - 1) < 0.08
        # The ensemble adds a sampling error of about two percent.
        assert abs(wave / predicted - 1) < 0.10
        assert abs(wave / (np.pi * predicted) - 1) > 0.5
        sign = 1 if kind == "free" else -1
        assert np.real(sign * np.mean(out[:, 0])) > 0
print(f"largest energy-flux error = {worst_flux:.1e} (no unit)")
print(f"largest Green-formula error = {worst_green:.1e} (no unit)")
assert worst_flux < 5e-3 and worst_green < 5e-3

# Short correlation length: the tangent-plane result must fail.
# Second order in height, the clamped exponent at normal incidence is multiplied
# by the average of Re sqrt(1 - q^2/k^2) over the whole roughness spectrum, to
# which the evanescent part contributes zero.
eta_s, corr_s, period_s = 0.1, 2.0, 122.5
xs, hs, ss = make_surfaces(count, eta_s, corr_s, period_s, 300)
short = np.array([solve_wave(xs, h, s, k, 0.0, period_s, "clamped", 5.0)
                  for h, s in zip(hs, ss)])
assert np.max(np.abs(short[:, 1] - 1)) < 5e-3
ratio = exponent(short[:, 0]) / (4 * k**2 * eta_s**2)


def reduction(length):
    """Spectral average, with q = k sin(t) to remove the end-point root."""
    weight = length / (2 * np.sqrt(np.pi))
    return quad(lambda t: k * np.cos(t) ** 2 * weight
                * np.exp(-(k * np.sin(t) * length) ** 2 / 4),
                -np.pi / 2, np.pi / 2, points=[0.0])[0]


print(f"short-correlation case: eta = {eta_s:.2f} nm, corr = {corr_s:.1f} nm")
print(f"  k*corr = {k * corr_s:.3f} (no unit)")
print(f"  full-wave exponent / formula, clamped, 0 deg = {ratio:.3f}")
print(f"  same ratio from second-order theory = {reduction(corr_s):.3f}")
print(f"  second-order ratio at corr = {corr:.1f} nm = {reduction(corr):.4f}")
# The sampling error of the ratio is one to two percent.
assert abs(ratio / reduction(corr_s) - 1) < 0.05
assert ratio < 0.9

# Diffuse background in the specular order of a finite period.
_, many, _ = make_surfaces(5000, eta, corr, period, 300)
amps = np.mean(np.exp(2j * k * many), axis=1)
sampled = np.mean(np.abs(amps) ** 2) - abs(np.mean(amps)) ** 2
area = quad(lambda t: np.expm1(a * np.exp(-(t / corr) ** 2)),
            -period / 2, period / 2, points=[0.0])[0]
background = np.exp(-a) * area / period
print(f"background in specular order, sampled = {sampled:.4f}")
print(f"background in specular order, formula = {background:.4f}")
assert abs(sampled / background - 1) < 0.12


# Gaussian height average and two other statistical statements by quadrature.
def density(h):
    return np.exp(-h**2 / (2 * eta**2)) / (eta * np.sqrt(2 * np.pi))


mean_phase = quad(lambda h: density(h) * np.cos(2 * k * h),
                  -10 * eta, 10 * eta, points=[0.0])[0]
assert abs(mean_phase - np.exp(-2 * k**2 * eta**2)) < 1e-9
mean_abs = 2 * quad(lambda h: h * density(h), 0, 10 * eta)[0]
abs_factor = (eta / mean_abs) ** 2
assert abs(abs_factor - np.pi / 2) < 1e-8
half_width = np.sqrt(3) * eta
uniform = quad(lambda h: np.cos(2 * k * h) / (2 * half_width),
               -half_width, half_width)[0] ** 2
print(f"mean amplitude at 0 deg = {mean_phase:.4f}")
print(f"mean absolute height = {mean_abs:.4f} nm")
print(f"(eta / mean absolute height)^2 = {abs_factor:.4f}")
print(f"specularity, uniform heights, same eta, 0 deg = {uniform:.4f}")

# Worked numbers and consequences.
p0 = np.exp(-a)
p45 = np.exp(-a * np.cos(np.pi / 4) ** 2)
p_quoted = np.exp(-16 * np.pi**3 * eta**2 / wavelength**2)
assert abs(np.log(p_quoted) / np.log(mean_phase**2) - np.pi) < 1e-7
angular = quad(lambda mu: 2 * mu * np.exp(-a * mu**2), 0, 1)[0]
assert abs(angular - (1 - np.exp(-a)) / a) < 1e-10
half = 4 * np.pi * eta / np.sqrt(np.log(2))
half_quoted = half * np.sqrt(np.pi)
assert abs(np.exp(-4 * (2 * np.pi / half) ** 2 * eta**2) - 0.5) < 1e-12
assert abs(np.exp(-16 * np.pi**3 * eta**2 / half_quoted**2) - 0.5) < 1e-12
n = np.arange(1, 2001)
hits = np.sum(n * p0 ** (n - 1) * (1 - p0))
hits_quoted = np.sum(n * p_quoted ** (n - 1) * (1 - p_quoted))
assert abs(hits - 1 / (1 - p0)) < 1e-9
assert abs(hits_quoted - 1 / (1 - p_quoted)) < 1e-9
print(f"specularity from formula, 0 deg = {p0:.4f}")
print(f"specularity from formula, 45 deg = {p45:.4f}")
print(f"exponent with spurious pi, 0 deg = {-np.log(p_quoted):.4f}")
print(f"specularity with spurious pi, 0 deg = {p_quoted:.4f}")
print(f"flux-weighted mean specularity, three-dimensional = {angular:.4f}")
print(f"wavelength with p = 1/2, 0 deg = {half:.3f} nm")
print(f"same wavelength with spurious pi = {half_quoted:.3f} nm")
print(f"mean hits to first diffuse one, 0 deg = {hits:.3f}")
print(f"same number with spurious pi = {hits_quoted:.3f}")
print("success")
```

Output:

```
wavelength = 10.0 nm
rms height eta = 0.50 nm
correlation length = 20.0 nm
surface period = 405.0 nm
wavenumber k = 0.62832 1/nm
k*eta = 0.3142, k*corr = 12.566 (no unit)
rms slope = 0.0354 (no unit)
number of random surfaces = 300
theta = 0 deg: exponent from formula = 0.3948
  exponent, tangent plane, same surfaces = 0.3968
  exponent, full wave, free = 0.3994
  specularity, full wave, free = 0.6707
  exponent, full wave, clamped = 0.3943
  specularity, full wave, clamped = 0.6742
theta = 45 deg: exponent from formula = 0.1974
  exponent, tangent plane, same surfaces = 0.1982
  exponent, full wave, free = 0.2040
  specularity, full wave, free = 0.8155
  exponent, full wave, clamped = 0.1923
  specularity, full wave, clamped = 0.8251
largest energy-flux error = 3.1e-06 (no unit)
largest Green-formula error = 5.8e-07 (no unit)
short-correlation case: eta = 0.10 nm, corr = 2.0 nm
  k*corr = 1.257 (no unit)
  full-wave exponent / formula, clamped, 0 deg = 0.505
  same ratio from second-order theory = 0.507
  second-order ratio at corr = 20.0 nm = 0.9936
background in specular order, sampled = 0.0268
background in specular order, formula = 0.0269
mean amplitude at 0 deg = 0.8209
mean absolute height = 0.3989 nm
(eta / mean absolute height)^2 = 1.5708
specularity, uniform heights, same eta, 0 deg = 0.6626
specularity from formula, 0 deg = 0.6738
specularity from formula, 45 deg = 0.8209
exponent with spurious pi, 0 deg = 1.2403
specularity with spurious pi, 0 deg = 0.2893
flux-weighted mean specularity, three-dimensional = 0.8262
wavelength with p = 1/2, 0 deg = 7.547 nm
same wavelength with spurious pi = 13.376 nm
mean hits to first diffuse one, 0 deg = 3.066
same number with spurious pi = 1.407
success
```
